Dear colleague,

A reaction order, an activation energy and a site-density slope are three logarithmic derivatives of one rate. Pore diffusion shifts all three through a single number $m$, and a gas film shifts them through a second number $\chi$. The five problems below derive both shifts and then use them on a porous graphite susceptor, the heated plate that carries wafers, oxidising in air.

**Premises and conventions.** The plate has half-thickness $L$, and gas enters through both large faces, so the problem is one-dimensional. Plate and gas share one temperature $T$. The reaction is $\mathrm{C+O_2\to CO_2}$, in which one mole of gas replaces another, so there is no net molar flow. The pore structure is held at one burn-off and the oxygen profile is steady. With $c$ the oxygen concentration, the intrinsic rate per volume of porous solid is
$$r=k\,c^n,\qquad k=\kappa S,\qquad n>0,$$
where $S$ is the density of active sites and $\kappa$ does not depend on $S$. The effective pore diffusivity $D$ depends on neither $S$ nor $c$. For any quantity $X$, its activation energy means $RT^2\,\partial\ln X/\partial T$; this defines $E$ for $k$ and $E_D$ for $D$. Concentrations are held fixed in this derivative unless I say otherwise.

## Problem 1. One variable for pore diffusion

*Show that, for a given order, the ratio $\eta$ of the actual rate to the rate without internal gradients depends on one dimensionless group. Find $\eta$ and its logarithmic slope for $n=1$.*

**Solution.** Let $z$ run from the midplane to a face, where $c=c_s$. The balance is $D\,c''=k\,c^n$. With $u=c/c_s$ and $\xi=z/L$ it becomes
$$u''=\phi^2u^n,\qquad u'(0)=0,\quad u(1)=1,\qquad \phi=L\sqrt{\frac{k\,c_s^{\,n-1}}{D}} .$$
The parameters enter through $\phi$ and $n$ alone, and so does
$$\eta=\int_0^1u^n\,d\xi=\frac{u'(1)}{\phi^2}.$$
For $n=1$ the profile is $u=\cosh(\phi\xi)/\cosh\phi$, which gives
$$\eta=\frac{\tanh\phi}{\phi},\qquad m\equiv\frac{d\ln\eta}{d\ln\phi}=\frac{2\phi}{\sinh2\phi}-1 .$$
Thus $m$ goes from 0 at small $\phi$ to $-1$ at large $\phi$.

## Problem 2. The two ends for other orders

*Find $\eta$ and $m$ for weak and for strong pore diffusion at any $n>0$. Then treat $n=1/2$ at large $\phi$ in closed form.*

**Solution.** *Weak diffusion limitation.* To lowest order the right side of the balance is $\phi^2$, so $u=1-\phi^2(1-\xi^2)/2$. Averaging $u^n$ to order $\phi^2$ gives
$$\eta=1-\frac{n\phi^2}{3},\qquad m=-\frac{2n\phi^2}{3}.$$

*Strong diffusion limitation.* Let $u_0=u(0)$. Since $u$ does not fall from the midplane to the face, $u''\ge\phi^2u_0^n$. Two integrations give $1-u_0\ge\phi^2u_0^n/2$, hence $u_0^n\le2/\phi^2$, and $u_0\to0$ as $\phi\to\infty$. Multiplying the balance by $u'$ and integrating gives
$$u'(1)^2=\frac{2\phi^2}{n+1}\left(1-u_0^{\,n+1}\right)\quad\Rightarrow\quad \eta\to\sqrt{\frac{2}{n+1}}\;\frac1\phi .$$
On this asymptote $m=-1$.

*Half order.* For $n=1/2$ and $\phi\ge\sqrt{12}$, the function
$$u=\left[1-\frac{(1-\xi)\phi}{\sqrt{12}}\right]^4$$
satisfies the balance where the bracket is positive. It joins smoothly to $u=0$ farther inside. Its slope at the face gives
$$\eta=\frac{2}{\sqrt3\,\phi},\qquad m=-1 ,$$
so for this order the asymptote is already reached at $\phi=\sqrt{12}$. The reaction occupies a depth $\ell=\sqrt{12}\,L/\phi$ below each face.

## Problem 3. The falsified quantities

*Express the order, activation energy and site-density slope that you would measure at fixed surface concentration. How does the rate per mass depend on plate thickness?*

**Solution.** The measured rate per volume is $\eta k c_s^n$, and
$$\ln\phi=\ln L+\tfrac12\left[\ln\kappa+\ln S+(n-1)\ln c_s-\ln D\right].$$
Any change of conditions changes $\ln\eta$ by $m\,d\ln\phi$. Differentiating with respect to $\ln c_s$, temperature and $\ln S$ in turn gives
$$n_p=n+\frac{m(n-1)}2,\qquad E_p=E+\frac{m(E-E_D)}2,\qquad \sigma_p=1+\frac m2 .$$
The subscript $p$ marks values shifted by pore diffusion alone. At fixed density of the solid, the rate per mass has logarithmic slope $m$ in $L$.

| Regime | $m$ | order | activation energy | slope in $S$ | rate per mass |
|---|---|---|---|---|---|
| no pore gradients | $0$ | $n$ | $E$ | $1$ | independent of $L$ |
| strong pore diffusion | $-1$ | $(n+1)/2$ | $(E+E_D)/2$ | $1/2$ | $\propto1/L$ |

The slope $\sigma_p$ is the Madon–Boudart slope: you vary the number of sites and keep $T$, $c_s$, $L$ and $D$ fixed. Because it yields $m=2(\sigma_p-1)$, it also lets you undo the damage:
$$n=\frac{n_p+\sigma_p-1}{\sigma_p},\qquad E=\frac{E_p-(1-\sigma_p)E_D}{\sigma_p}.$$
These two formulas require $c_s$ to be known, which the next problem addresses.

## Problem 4. Adding the gas film

*Oxygen must also cross a gas film with transfer coefficient $k_g$, independent of $S$ and of concentration. Find the three observed quantities when the bulk concentration $c_b$ is the one you control.*

**Solution.** The flux through a face is
$$J=k_g(c_b-c_s)=L\,\eta\,k\,c_s^n .$$
Let $\chi=(c_b-c_s)/c_b$ be the fraction of the bulk concentration lost across the film. Differentiating the first form of $J$ and dividing by $c_b$ gives
$$\chi\,(d\ln J-d\ln k_g)=d\ln c_b-(1-\chi)\,d\ln c_s .$$
The second form, by Problem 3, gives at fixed $L$
$$d\ln J=n_p\,d\ln c_s+\sigma_p\,d\ln S+E_p\,\frac{dT}{RT^2}.$$
Eliminate $d\ln c_s$ and write $E_g$ for the activation energy of $k_g$. With $\Delta=1-\chi+n_p\chi$,
$$n_{\rm obs}=\frac{n_p}{\Delta},\qquad E_{\rm obs}=\frac{(1-\chi)E_p+n_p\chi E_g}{\Delta},\qquad \sigma_{\rm obs}=\frac{(1-\chi)\,\sigma_p}{\Delta}.$$
At $\chi=0$ these are the results of Problem 3. As $\chi\to1$ they become order 1, energy $E_g$ and slope 0, whatever the intrinsic kinetics.

One more correction matters when you heat a sample at fixed pressure $P$ and oxygen fraction $y$. For an ideal gas $c_b=yP/RT$ falls as $1/T$, so the temperature derivative gains a term:
$$E_{\rm obs}^{(P)}=E_{\rm obs}-n_{\rm obs}RT .$$

## Problem 5. Three temperature zones of carbon oxidation in air

*Calculate the observed order, activation energy and Madon–Boudart slope of the graphite plate in air at 700 K, 900 K and 1800 K.*

**Solution.** Take air at 100 kPa with an oxygen fraction of 0.21. The plate is a model system, and all its parameters are assumed:

- half-thickness $L=$ 5 mm and film thickness $\delta=$ 2 mm;
- intrinsic order $n=1/2$ and activation energy $E=$ 180 kJ/mol;
- intrinsic rate 5 mol m⁻³ s⁻¹ at $T_0=$ 900 K and an oxygen concentration of 1 mol m⁻³;
- gas diffusivity $D_g=$ 1.5 cm² s⁻¹ at $T_0$, varying as $T^b$ with $b=$ 1.75;
- pore diffusivity $D=fD_g$ with $f=$ 0.02.

The film coefficient is $k_g=D_g/\delta$, so $E_D=E_g=bRT$. The ratio of film to pore transport is
$$\mathrm{Bi}=\frac{k_gL}{D}=\frac{L}{f\delta},$$
which equals 125.

Let $x=c_s/c_b=1-\chi$, and let $\phi_b$ be the value of $\phi$ calculated with $c_b$ in place of $c_s$. For half order, $\phi=\phi_b\,x^{-1/4}$. The flux balance of Problem 4 then takes one of two forms:
$$1-x=\frac{\phi_b^2}{\mathrm{Bi}}\left(\sqrt x-\frac{\phi_b^2}{6}\right)\quad\text{(weak, to first order in }\phi^2),$$
$$1-x=\frac{2\phi_b}{\sqrt3\,\mathrm{Bi}}\,x^{3/4}\quad(\phi\ge\sqrt{12}).$$
The lowest temperature gives $\phi=$ 0.188, so the first form applies with $m=-\phi^2/3$. The other two temperatures give $\phi=$ 5.04 and $\phi=$ 3080. Both exceed $\sqrt{12}$, so the second form applies with $m=-1$. Solving for $x$ and inserting $\chi$ and $m$ into the formulas of Problem 4 gives:

| | Zone I | Zone II | Zone III |
|---|---|---|---|
| $T$ / K | 700 | 900 | 1800 |
| $m$ | −0.0118 | $-1$ | $-1$ |
| $\chi$ | 2.80 × 10⁻⁴ | 0.0445 | 0.966 |
| $n_{\rm obs}$ | 0.503 | 0.758 | 0.989 |
| $E_{\rm obs}^{(P)}$ / (kJ/mol) | 176 | 88.1 | 14.8 |
| $\sigma_{\rm obs}$ | 0.994 | 0.483 | 0.0224 |

The orders lie within 0.03 of $1/2$, $3/4$ and $1$, and the slopes within 0.03 of $1$, $1/2$ and $0$. These are the limiting values for intrinsic kinetics, strong pore diffusion and film control. In Zone III the apparent activation energy is less than a tenth of the intrinsic one. What remains there comes mainly from the temperature dependence of $D_g$ and $c_b$ and from the residual $1-\chi$.

The reacting depth $\ell$ shrinks from 3.43 mm in Zone II to 5.62 µm in Zone III. Using the same balance at the highest temperature therefore presupposes pores much finer than that second depth.

For your choice of experiment, compare two tests. In the second flux balance both $\phi_b$ and $\mathrm{Bi}$ are proportional to $L$, so $x$ and $J$ do not depend on $L$ when $\delta$ is fixed. The rate per mass, proportional to $J/L$, then varies as $1/L$ in Zone II and in Zone III alike. Changing the thickness separates Zone I from the other two but cannot tell those two apart. Changing the site density at fixed thickness separates all three, because its slope falls from near 1 through near $1/2$ to near 0.